# How a Micromagnet Both Drives and Dephases a Silicon Spin Qubit: test program

```python
"""
Result under test: a longitudinal magnetic gradient b_L turns displacement
x0 = -e F/(m w0^2) of a silicon dot into a qubit shift g muB b_L x0/h, so
1/f electric-field noise dephases the spin. A transverse gradient b_T gives
the electrically driven Rabi frequency g muB b_T x_ac/(2 h).
F: electric field along x; w0: orbital angular frequency; m: transverse mass;
B0: field along z at the dot centre; x_ac: driven displacement amplitude.
T2star: time at which the free-precession coherence has fallen to 1/e.
Internal units: meV, nm, T, s, with electric fields in V/m.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

# Chosen model parameters (round values)
mass_t, mass_l = 0.19, 0.916
orbital_meV = 2.0
g_factor, B0 = 2.0, 0.5
grad_T, grad_L = 1.0e-3, 0.2e-3       # T/nm
field_noise_1Hz = 20.0                # V/m/sqrt(Hz), at 1 Hz
average_time = 100.0                  # s
f_low = 1 / average_time
background_Hz = 20e3                  # rms of all other slow noise
drive_field = 5e3                    # V/m, amplitude

meV = const.e * 1e-3
h_meV = const.h / meV
muB_meV = const.physical_constants['Bohr magneton'][0] / meV
zeeman_per_T = g_factor * muB_meV
f_per_T = zeeman_per_T / h_meV
hbar2_over_m = const.hbar**2 / (mass_t * const.m_e) / meV * 1e18
osc_length = np.sqrt(hbar2_over_m / orbital_meV)
stiffness = orbital_meV / osc_length**2
force_per_field = 1e-6                # meV/nm for 1 V/m acting on charge e
move_per_field = force_per_field / stiffness
f_qubit = f_per_T * B0

# Full orbital-spin Hamiltonian in an oscillator basis
n_orb = 40
lower = np.diag(np.sqrt(np.arange(1, n_orb)), 1)
x_orb = osc_length / np.sqrt(2) * (lower + lower.T)
h_orb = orbital_meV * np.diag(np.arange(n_orb) + 0.5)
sx = np.array([[0.0, 1.0], [1.0, 0.0]])
sz = np.diag([1.0, -1.0])
one_orb, one_spin = np.eye(n_orb), np.eye(2)
x_full = np.kron(x_orb, one_spin)


def solve_dot(field, b_long, b_trans, quartic=0.0):
    x4 = np.linalg.matrix_power(x_orb / osc_length, 4)
    orbital = h_orb + force_per_field * field * x_orb + quartic * x4
    ham = np.kron(orbital, one_spin)
    ham += 0.5 * zeeman_per_T * (
        np.kron(B0 * one_orb + b_long * x_orb, sz)
        + np.kron(b_trans * x_orb, sx))
    return np.linalg.eigh(ham)


def frequency(field, b_long, b_trans, quartic=0.0):
    energy = solve_dot(field, b_long, b_trans, quartic)[0]
    return (energy[1] - energy[0]) / h_meV


def sensitivity(b_long, b_trans, bias=0.0, quartic=0.0):
    step = 1000.0
    return (frequency(bias + step, b_long, b_trans, quartic)
            - frequency(bias - step, b_long, b_trans, quartic)) / (2 * step)


# The assumed magnetic field obeys the source-free static Maxwell equations
X, Y, Z, BT, BL, BZ = sp.symbols('X Y Z BT BL BZ')
bx, by, bz = BT * X + BL * Z, -BT * Y, BZ + BL * X
assert sp.simplify(sp.diff(bx, X) + sp.diff(by, Y) + sp.diff(bz, Z)) == 0
curl = [sp.diff(bz, Y) - sp.diff(by, Z), sp.diff(bx, Z) - sp.diff(bz, X),
        sp.diff(by, X) - sp.diff(bx, Y)]
assert all(sp.simplify(c) == 0 for c in curl)

# Displacement and frequency shift, including a large displacement
test_field = 5e4
test_x = -move_per_field * test_field
ground = solve_dot(test_field, 0.0, 0.0)[1][:, 0]
assert abs(ground @ x_full @ ground / test_x - 1) < 1e-7
shift = frequency(test_field, grad_L, 0) - frequency(0, grad_L, 0)
assert abs(shift / (f_per_T * grad_L * test_x) - 1) < 1e-5

# Field magnitude governs the shift when both gradients act
for b_long in (0.0, grad_L):
    numeric = frequency(2 * test_field, b_long, grad_T)
    numeric -= frequency(0, b_long, grad_T)
    x0 = 2 * test_x
    formula = f_per_T * (np.hypot(B0 + b_long * x0, grad_T * x0) - B0)
    assert abs(numeric / formula - 1) < 5e-3

# Longitudinal gradient causes the linear sensitivity; transverse does not
slope = sensitivity(grad_L, grad_T)
slope_no_L = sensitivity(0.0, grad_T)
slope_no_T = sensitivity(grad_L, 0.0)
assert abs(slope / (-f_per_T * grad_L * move_per_field) - 1) < 1e-3
assert abs(slope_no_L / slope) < 1e-5
assert abs(slope_no_T / slope - 1) < 1e-3

# A dot moved off the zero-longitudinal-gradient point regains sensitivity
offset = 10.0
offset_slope = sensitivity(0.0, grad_T, bias=-offset / move_per_field)
offset_gradient = -offset_slope / (f_per_T * move_per_field)
offset_formula = grad_T**2 * offset / np.hypot(B0, grad_T * offset)
assert abs(offset_gradient / offset_formula - 1) < 5e-3

# Electrical drive: orbital matrix element and full oscillating two-level drive
x_drive = move_per_field * drive_field
f_rabi = f_per_T * grad_T * x_drive / 2
states = solve_dot(0.0, grad_L, grad_T)[1]
dipole = abs(states[:, 0] @ x_full @ states[:, 1])
rabi_numeric = force_per_field * drive_field * dipole / h_meV
assert abs(rabi_numeric / f_rabi - 1) < 5e-3
steps = 400
period = 1 / f_qubit
one_period = np.eye(2, dtype=complex)
for k in range(steps):
    x_now = x_drive * np.cos(2 * np.pi * (k + 0.5) / steps)
    ham2 = 0.5 * f_per_T * ((B0 + grad_L * x_now) * sz + grad_T * x_now * sx)
    one_period = expm(-2j * np.pi * ham2 * period / steps) @ one_period
for fraction in (0.25, 0.5):
    cycles = round(fraction * f_qubit / f_rabi)
    evolution = np.linalg.matrix_power(one_period, cycles)
    flip = abs(evolution[0, 1])**2
    expected = np.sin(np.pi * f_rabi * cycles * period)**2
    assert abs(flip - expected) < 5e-3


# Free-precession dephasing by 1/f noise
def log_factor(t):
    return np.log(1 / (2 * np.pi * f_low * t)) + 1.5 - np.euler_gamma


def noise_amplitude(b_long):
    return f_per_T * abs(b_long) * move_per_field * field_noise_1Hz


def dephasing_time(b_long):
    def excess(t):
        variance = background_Hz**2 + noise_amplitude(b_long)**2 * log_factor(t)
        return 2 * np.pi**2 * t**2 * variance - 1
    return brentq(excess, 1e-9, 1e-2, xtol=1e-15)


T2_star = dephasing_time(grad_L)
T2_no_L = dephasing_time(0.0)
u = np.geomspace(np.pi * f_low * T2_star, 300.0, 400001)
integral = trapezoid((np.sin(u) / u)**2, np.log(u))
assert abs(integral - log_factor(T2_star)) < 1e-4

rng = np.random.default_rng(12)


def sampled_coherence(field_slope, t, samples=20000):
    """Average phase factor over random field histories."""
    edges = np.geomspace(f_low, 30 / t, 251)
    freqs = np.sqrt(edges[1:] * edges[:-1])
    rms = field_noise_1Hz * np.sqrt(np.log(edges[1:] / edges[:-1]))
    times = np.linspace(0, t, 801)
    angle = 2 * np.pi * freqs[:, None] * times
    cos_area = trapezoid(np.cos(angle), times, axis=1)
    sin_area = trapezoid(np.sin(angle), times, axis=1)
    field_area = rng.standard_normal((samples, 250)) @ (rms * cos_area)
    field_area += rng.standard_normal((samples, 250)) @ (rms * sin_area)
    other = background_Hz * rng.standard_normal(samples) * t
    phase = 2 * np.pi * (field_slope * field_area + other)
    return abs(np.mean(np.exp(1j * phase)))


# Tolerance 0.025 is over four standard errors of the sampled average
coherence_L = sampled_coherence(slope, T2_star)
coherence_no_L = sampled_coherence(slope_no_L, T2_star)
coherence_no_T = sampled_coherence(slope_no_T, T2_star)
assert abs(coherence_L - np.exp(-1)) < 0.025
assert abs(coherence_no_T - np.exp(-1)) < 0.025
background_only = np.exp(-2 * (np.pi * background_Hz * T2_star)**2)
assert abs(coherence_no_L - background_only) < 0.025

# Stronger magnet: both gradients scaled together
scales = (0.25, 0.5, 1.0, 2.0)
table = []
for scale in scales:
    t_scaled = dephasing_time(scale * grad_L)
    slope_scaled = sensitivity(scale * grad_L, scale * grad_T)
    assert abs(sampled_coherence(slope_scaled, t_scaled) - np.exp(-1)) < 0.025
    table.append((scale, scale * f_rabi, t_scaled, scale * f_rabi * t_scaled))
assert table[2][3] / table[0][3] > 1.5
assert table[3][3] / table[2][3] < 1.1

# Sizes of neglected effects; inputs here are rough typical values
vertical_field = 0.02                # V/nm in silicon
hbar2_over_2ml = const.hbar**2 / (2 * mass_l * const.m_e) / const.e * 1e18


def mean_depth(field):
    length = (hbar2_over_2ml / field)**(1 / 3)
    z = np.linspace(0, 20 * length, 20001)
    density = airy(z / length + ai_zeros(1)[0][0])[0]**2
    return trapezoid(z * density, z) / trapezoid(density, z)


dF = 1e-4
depth_response = abs(mean_depth(vertical_field + dF)
                     - mean_depth(vertical_field - dF)) / (2 * dF) * 1e-9
vertical_noise = f_per_T * grad_T * depth_response * field_noise_1Hz
energy_noise_eV = field_noise_1Hz * 1e-9 * 50.0   # across 50 nm
stark_noise = 10e6 * energy_noise_eV / 0.1       # 10 MHz/V, 0.1 eV/V
soft_ratio = sensitivity(grad_L, grad_T, quartic=0.05 * orbital_meV) / slope
valley_meV = 0.3
kB_meV = const.k / meV
oxide_field = vertical_field * 10 * 11.7 / 3.9   # MV/cm

sigma_L = noise_amplitude(grad_L) * np.sqrt(log_factor(T2_star))
print(f"transverse, vertical masses: {mass_t}, {mass_l} m_e")
print(f"orbital energy: {orbital_meV:.2f} meV; g factor: {g_factor:.1f}")
print(f"oscillator length: {osc_length:.2f} nm")
print(f"static field: {B0:.2f} T; qubit frequency: {f_qubit/1e9:.3f} GHz")
print(f"frequency per field: {f_per_T/1e9:.3f} GHz/T")
print(f"transverse gradient: {grad_T*1e3:.2f} mT/nm")
print(f"longitudinal gradient: {grad_L*1e3:.2f} mT/nm")
print(f"displacement per kV/m: {move_per_field*1e3:.4f} nm")
print(f"frequency shift per nm: {f_per_T*grad_L/1e6:.3f} MHz")
print(f"field noise at 1 Hz: {field_noise_1Hz:.1f} V/m/sqrt(Hz)")
print(f"displacement noise at 1 Hz: "
      f"{move_per_field*field_noise_1Hz*1e3:.3f} pm/sqrt(Hz)")
print(f"frequency noise at 1 Hz: {noise_amplitude(grad_L)/1e3:.2f} kHz/sqrt(Hz)")
print(f"averaging time: {average_time:.0f} s; low cutoff: {f_low:.2f} Hz")
print(f"logarithmic factor at T2*: {log_factor(T2_star):.3f}")
print(f"same factor by quadrature: {integral:.3f}")
print(f"effective rms gradient noise: {sigma_L/1e3:.2f} kHz")
print(f"other rms frequency noise: {background_Hz/1e3:.1f} kHz")
print(f"total effective rms noise: {np.hypot(sigma_L, background_Hz)/1e3:.2f} kHz")
print(f"T2* with longitudinal gradient: {T2_star*1e6:.3f} us")
print(f"T2* with zero longitudinal gradient: {T2_no_L*1e6:.3f} us")
print(f"sampled coherence at first T2*: {coherence_L:.3f}")
print(f"same time, zero longitudinal gradient: {coherence_no_L:.3f}")
print(f"same time, zero transverse gradient: {coherence_no_T:.3f}")
print(f"drive field amplitude: {drive_field/1e3:.1f} kV/m")
print(f"drive displacement amplitude: {x_drive:.4f} nm")
print(f"Rabi frequency, formula: {f_rabi/1e6:.3f} MHz")
print(f"Rabi frequency, diagonalization: {rabi_numeric/1e6:.3f} MHz")
print(f"f_R T2*, zero longitudinal gradient: {f_rabi*T2_no_L:.2f}")
print("magnet scale | Rabi MHz | T2* us | f_R T2*")
for scale, rabi, t_scaled, product in table:
    print(f"{scale:.2f} | {rabi/1e6:.3f} | {t_scaled*1e6:.3f} | {product:.2f}")
print(f"offset from zero-gradient point: {offset:.1f} nm")
print(f"regained longitudinal gradient: {offset_gradient*1e3:.4f} mT/nm")
print("Neglected effects (rough inputs):")
print(f"vertical silicon field: {vertical_field*10:.2f} MV/cm")
print(f"mean depth in triangular well: {mean_depth(vertical_field):.3f} nm")
print(f"vertical-motion noise, 1 mT/nm: {vertical_noise:.2f} Hz/sqrt(Hz)")
print("Stark inputs: 10 MHz/V, lever arm 0.1 eV/V, length 50 nm")
print(f"interface Stark noise at 1 Hz: {stark_noise:.1f} Hz/sqrt(Hz)")
print(f"quartic/harmonic energy at oscillator length: {0.05/0.5:.2f}")
print(f"sensitivity ratio with quartic term: {soft_ratio:.3f}")
print(f"(qubit/orbital frequency)^2: {(f_qubit*h_meV/orbital_meV)**2:.2e}")
print(f"valley splitting: {valley_meV:.2f} meV; "
      f"Zeeman energy: {zeeman_per_T*B0:.4f} meV")
for temperature in (0.1, 1.0):
    factor = np.exp(-valley_meV / (kB_meV * temperature))
    print(f"valley Boltzmann factor at {temperature:.1f} K: {factor:.2e}")
print(f"oxide field: {oxide_field:.2f} MV/cm; rough breakdown: 10 MV/cm")
print("ALL CHECKS PASSED")
```

Output:

```
transverse, vertical masses: 0.19, 0.916 m_e
orbital energy: 2.00 meV; g factor: 2.0
oscillator length: 14.16 nm
static field: 0.50 T; qubit frequency: 13.996 GHz
frequency per field: 27.992 GHz/T
transverse gradient: 1.00 mT/nm
longitudinal gradient: 0.20 mT/nm
displacement per kV/m: 0.1003 nm
frequency shift per nm: 5.598 MHz
field noise at 1 Hz: 20.0 V/m/sqrt(Hz)
displacement noise at 1 Hz: 2.005 pm/sqrt(Hz)
frequency noise at 1 Hz: 11.23 kHz/sqrt(Hz)
averaging time: 100 s; low cutoff: 0.01 Hz
logarithmic factor at T2*: 15.984
same factor by quadrature: 15.984
effective rms gradient noise: 44.88 kHz
other rms frequency noise: 20.0 kHz
total effective rms noise: 49.14 kHz
T2* with longitudinal gradient: 4.581 us
T2* with zero longitudinal gradient: 11.254 us
sampled coherence at first T2*: 0.362
same time, zero longitudinal gradient: 0.846
same time, zero transverse gradient: 0.366
drive field amplitude: 5.0 kV/m
drive displacement amplitude: 0.5013 nm
Rabi frequency, formula: 7.017 MHz
Rabi frequency, diagonalization: 7.022 MHz
f_R T2*, zero longitudinal gradient: 78.96
magnet scale | Rabi MHz | T2* us | f_R T2*
0.25 | 1.754 | 9.872 | 17.32
0.50 | 3.508 | 7.554 | 26.50
1.00 | 7.017 | 4.581 | 32.14
2.00 | 14.033 | 2.402 | 33.70
offset from zero-gradient point: 10.0 nm
regained longitudinal gradient: 0.0200 mT/nm
Neglected effects (rough inputs):
vertical silicon field: 0.20 MV/cm
mean depth in triangular well: 1.990 nm
vertical-motion noise, 1 mT/nm: 18.57 Hz/sqrt(Hz)
Stark inputs: 10 MHz/V, lever arm 0.1 eV/V, length 50 nm
interface Stark noise at 1 Hz: 100.0 Hz/sqrt(Hz)
quartic/harmonic energy at oscillator length: 0.10
sensitivity ratio with quartic term: 0.795
(qubit/orbital frequency)^2: 8.38e-04
valley splitting: 0.30 meV; Zeeman energy: 0.0579 meV
valley Boltzmann factor at 0.1 K: 7.60e-16
valley Boltzmann factor at 1.0 K: 3.08e-02
oxide field: 0.60 MV/cm; rough breakdown: 10 MV/cm
ALL CHECKS PASSED
```
